# Energy Retained in Successive Equal-Mass Collisions with a Fixed Total Deflection

A projectile of mass $m$, velocity $\mathbf v$ and kinetic energy $E=\tfrac12 m v^2$ strikes a free atom of the same mass that is at rest. After the collision the projectile has velocity $\mathbf v'$ and the struck atom has velocity $\mathbf w$. The deflection $\theta$ is the angle between $\mathbf v$ and $\mathbf v'$ in the laboratory frame. Collisions are elastic and non-relativistic, each involves two bodies, and no energy is lost between them. The projectile makes $n$ such collisions, each with a fresh atom at rest. The deflections are equal, lie in one plane and have the same sense, so they add up to a total angle $\psi=n\theta$, with $0<\psi<90^\circ$. Angles are in radians wherever they stand outside a trigonometric function. The quantity sought is the retained fraction $F_n$, the final kinetic energy divided by the initial one.

For one collision, dividing momentum conservation by $m$ and energy conservation by $m/2$ gives

$$
\mathbf v=\mathbf v'+\mathbf w,\qquad v^2=v'^2+w^2 .
$$

Squaring the first equation gives $v^2=v'^2+w^2+2\,\mathbf v'\cdot\mathbf w$. Comparison with the second leaves $\mathbf v'\cdot\mathbf w=0$: if both particles move afterwards, they move at right angles. Now take the scalar product of the momentum equation with $\mathbf v'$:

$$
\mathbf v'\cdot\mathbf v=v'^2+\mathbf v'\cdot\mathbf w=v'^2 .
$$

The left side is also $v'v\cos\theta$. For $v'\neq0$, division by $v'$ gives

$$
v'=v\cos\theta,\qquad \frac{E'}{E}=\cos^2\theta,\qquad E_{\rm recoil}=E-E'=E\sin^2\theta .
$$

Since $v'$ is positive, $\theta$ must be below $90^\circ$; the projectile stops as that angle is approached. The interatomic force does not appear. It decides which impact parameter produces a given $\theta$, but not the energy that goes with $\theta$.

The same result can be read in the centre-of-mass frame, which moves at $\mathbf v/2$. There the projectile arrives with velocity $\mathbf v/2$, and an elastic collision turns this vector through an angle $\chi$ without changing its length. Back in the laboratory, $\mathbf v'$ is the sum of $\mathbf v/2$ and the turned vector. The sum of two vectors of equal length bisects the angle between them, so

$$
\theta=\frac{\chi}{2},\qquad v'=2\cdot\frac v2\cos\frac{\chi}{2}=v\cos\theta .
$$

In a chain of collisions each one multiplies the energy by $\cos^2(\psi/n)$, because each target is again at rest. Hence

$$
F_n=\cos^{2n}\!\left(\frac{\psi}{n}\right),\qquad F_1=\cos^2\psi .
$$

To compare different $n$ at the same $\psi$, let $h(x)=\ln\cos x$ for $0\le x<\pi/2$. Then

$$
h(0)=0,\qquad h'(x)=-\tan x,\qquad h''(x)=-\frac{1}{\cos^2x}<0 .
$$

The ratio $h(x)/x$ has derivative

$$
\frac{d}{dx}\frac{h(x)}{x}=\frac{x h'(x)-h(x)}{x^2}.
$$

Its numerator vanishes at $x=0$ and has derivative $h'+xh''-h'=xh''$, which is negative for $x>0$. The numerator is therefore negative for $x>0$, and $h(x)/x$ strictly decreases. With $x_n=\psi/n$, so that $n=\psi/x_n$,

$$
\ln F_n=2n\,h(x_n)=2\psi\,\frac{h(x_n)}{x_n}.
$$

Increasing $n$ lowers $x_n$ and so raises $h(x_n)/x_n$. Thus $F_{n+1}>F_n$, and in particular $F_n>\cos^2\psi$ for every $n\ge2$. At $\psi=0$ all the fractions equal one, which is why that case is excluded from the strict inequality.

For the limit of many collisions, write $s=\sin^2(\psi/n)$, so that $F_n=(1-s)^n$ with $0<s<1$. Bernoulli's inequality states that $(1-s)^n\ge1-ns$. It holds for $n=1$, and if it holds for $n$, multiplication by the positive number $1-s$ gives

$$
(1-s)^{n+1}\ge(1-ns)(1-s)=1-(n+1)s+ns^2\ge1-(n+1)s .
$$

Using also $\sin x\le x$,

$$
1>F_n\ge1-n\sin^2\frac{\psi}{n}\ge1-\frac{\psi^2}{n}.
$$

Both ends tend to one as $n\to\infty$ at fixed $\psi$, and so does $F_n$. The rate follows from $\tan x=x+x^3/3+\cdots$. Integrating $h'=-\tan x$ from zero gives $h(x)=-x^2/2-x^4/12-\cdots$, and therefore

$$
\ln F_n=2n\,h\!\left(\frac{\psi}{n}\right)=-\frac{\psi^2}{n}-\frac{\psi^4}{6n^3}-\cdots .
$$

A small deflection costs an energy fraction close to $\theta^2$. Dividing the turn into $n$ parts divides each cost by $n^2$ but multiplies the number of costs by $n$, so the total loss falls as $1/n$. Because $\tan x>x$ for $x>0$, integration also gives $h(x)<-x^2/2$, so $e^{-\psi^2/n}$ lies above $F_n$.

The restriction to $\psi<90^\circ$ is needed for the comparison with a single collision, but a chain can turn further. The formula for $F_n$ requires each separate deflection to be below $90^\circ$. Two deflections of $45^\circ$ turn the projectile through a right angle and leave it $\cos^4 45^\circ=0.25$ of its energy, whereas the single-collision fraction tends to zero there.

Equal coplanar bending is also the best that $n$ collisions can do. Consider any chain in space with deflections $\theta_1,\dots,\theta_n$, each below $90^\circ$, whose first and last directions differ by $\psi$. Directions are points on a unit sphere, and the angle between two of them is their distance along a great circle. By the triangle inequality the sum $S=\sum_i\theta_i$ is at least $\psi$. Let $\bar\theta=S/n$. Since $h$ is concave, its graph lies below its tangent at $\bar\theta$:

$$
h(\theta_i)\le h(\bar\theta)+h'(\bar\theta)(\theta_i-\bar\theta).
$$

On summing over $i$ the last term vanishes. Since $h$ decreases and $\bar\theta\ge\psi/n$,

$$
\ln\prod_{i=1}^n\cos^2\theta_i=2\sum_{i=1}^n h(\theta_i)\le2n\,h(\bar\theta)\le2n\,h\!\left(\frac{\psi}{n}\right)=\ln F_n .
$$

So $F_n$ is an upper bound for a given net deflection and number of collisions. For $\psi=60^\circ$ and $n=3$ the bound is 0.6885. Among chains whose two intermediate directions were drawn at random over the sphere, the best one found kept 0.6706.

In a disordered solid the plane of deflection changes from one collision to the next. The energy kept after $n$ deflections of size $\theta$ is still $\cos^{2n}\theta$, but the net angle is smaller. If $\mathbf d_i$ is the unit direction after $i$ collisions,

$$
\mathbf d_{i+1}=\cos\theta\,\mathbf d_i+\sin\theta\,\mathbf e_i ,
$$

where the unit vector $\mathbf e_i$ is perpendicular to $\mathbf d_i$. For a uniformly random azimuth $\mathbf e_i$ averages to zero, so each collision multiplies the mean of $\mathbf d_i\cdot\mathbf d_0$ by $\cos\theta$. After $n$ collisions

$$
\langle\mathbf d_n\cdot\mathbf d_0\rangle=\cos^n\theta .
$$

With $\theta=\psi/n$ this is $\sqrt{F_n}$, which tends to one. Finer division therefore lowers the energy given to recoils, but without a common plane it also removes the turn. For six deflections of $10^\circ$ the mean cosine is 0.9122, and a random sample of such chains gave 0.9123. The angle with that cosine is $24.2^\circ$, against $60^\circ$ for the coplanar chain.

As an example, take silicon-28 ions entering silicon at 50 keV, with a total deflection of $60^\circ=1.0472$ rad. For $n=1$ the energy left is $50\times0.25=12.5$ keV. For $n=3$ each deflection is $20^\circ$, and the energy left is $50\times0.6885=34.43$ keV. The table gives the retained fraction, its upper estimate, the energy left and the energy of the first recoil.

| $n$ | $F_n$ | $e^{-\psi^2/n}$ | left (keV) | first recoil (keV) |
|---|---|---|---|---|
| 1 | 0.2500 | 0.3340 | 12.50 | 37.500 |
| 2 | 0.5625 | 0.5779 | 28.13 | 12.500 |
| 3 | 0.6885 | 0.6938 | 34.43 | 5.849 |
| 6 | 0.8322 | 0.8330 | 41.61 | 1.508 |
| 20 | 0.9466 | 0.9466 | 47.33 | 0.137 |

The first recoil is the largest of its chain, because the deflections are equal while the projectile energy falls. Replacing one collision by three more than doubles the energy left and lowers the largest recoil by a factor of 6.4. The row $n=1$ needs a caution. A silicon-28 ion and a silicon-28 target are identical particles, and after a $60^\circ$ deflection the recoil leaves at $30^\circ$ with 75% of the energy, the same final state as a $30^\circ$ deflection. In the potential used below, an atom emerging at $60^\circ$ is about seven times more often a recoil than the ion. For deflections below $45^\circ$, as in all rows with $n\ge2$, the ion is the faster of the two atoms.

The impact parameter $b$ needed for each deflection does depend on the force. Here the repulsion is taken as the universal Ziegler–Biersack–Littmark (ZBL) potential, a Coulomb repulsion between the nuclei multiplied by a screening function of $r/a$, with $a=0.01277$ nm for this pair. In the relative motion, angular momentum conservation gives $r^2\dot\varphi=bv$, with $\varphi$ the polar angle. The centre-of-mass energy is $E_c=E/2$, and energy conservation gives $\dot r^2=v^2[1-V(r)/E_c-b^2/r^2]$. Dividing $\dot\varphi$ by $\dot r$ and counting the inward and outward halves of the path,

$$
\chi=\pi-2b\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{1-V(r)/E_c-b^2/r^2}},
$$

where $r_0$ is the distance of closest approach, at which the root vanishes. Setting $\chi=2\theta$ at 50 keV gives $b=0.00222$ nm for $60^\circ$, 0.00908 nm for $20^\circ$ and 0.03118 nm for $3^\circ$. Newton's equations were also integrated for both atoms in this potential, through one, two and three collisions, with $b$ chosen afresh at each reduced energy. The total deflection came out as $60.0000^\circ$ each time, and the retained fractions as 0.25000, 0.56250 and 0.68852, in agreement with $F_n$.

One may ask when no recoil is energetic enough to displace a lattice atom. With a rough threshold $E_d=15$ eV, the condition on the first and largest recoil is $E\sin^2(\psi/n)<E_d$. For small angles this becomes

$$
n>\psi\sqrt{\frac{E}{E_d}}=1.0472\sqrt{\frac{50000}{15}}=60.5 .
$$

The smallest such number is 61, found without the small-angle approximation. Each deflection is then $0.984^\circ$, the first recoil receives 14.73 eV, and the ion gives 0.891 keV to recoils in all, keeping the fraction 0.9822 if nothing is lost to electrons. This is a kinematic statement about an ideal coplanar chain. With random azimuths the same 61 deflections have a mean cosine corresponding to $7.7^\circ$. The recoil energies are also no longer large compared with the energy that binds an atom to its site. The collision, however, lasts only about $b/v\approx10^{-16}$ s (with $b\approx0.05$ nm), far less than a lattice vibration period, so the target still responds as a free atom while the ion passes and the energy handed to the recoil remains $E\sin^2\theta$. The binding decides only what the recoil does afterwards. The loss to electrons, however, is no longer small here: at a closest approach near 0.05 nm the local estimates of Firsov and Oen–Robinson give about 100 eV per collision, some seven times the recoil energy. With this loss the chain of 61 keeps about 0.86 to 0.87 instead of 0.98, and the retained fraction no longer rises without end: it peaks at about 0.88 near $n=20$ to 30 and then falls.

Self-implantation of silicon can amorphize a wafer; the energy of 50 keV and the $60^\circ$ turn are chosen here for illustration. Besides the common plane of deflection, the chain assumes that nothing is lost between the chosen collisions, and in a random solid this fails badly. After the first of three $20^\circ$ deflections the ion has 44.15 keV, and another deflection of at least $20^\circ$ requires $b\le0.00986$ nm. For randomly placed atoms of density $N=49.97$ nm$^{-3}$ the mean path to such a collision, with the cross-section held at its value for 44.15 keV, is

$$
\lambda=\frac{1}{N\pi b^2}=65.6\ \text{nm}.
$$

The Lindhard–Scharff law, adopted here as an estimate of the loss to electrons, gives 185 eV/nm. Collisions softer than the chosen one take a further 141 eV/nm, from the integral of $N E\sin^2(\chi/2)\,2\pi b\,db$ over larger impact parameters in the ZBL potential. With both rates held fixed, the losses over $\lambda$ are about 12 keV and 9 keV, together nearly half of the ion's energy. This overstates the loss, because the cross-section grows as the ion slows: letting it and both rates follow the energy shortens the mean path to about 43 nm and lowers the mean loss to about 13 keV, some 30% of the energy. The softer collisions also turn the ion. Their loss over $\lambda$, about a fifth of the energy, corresponds to an rms angle near $26^\circ$, larger than the chosen deflection. Hence $F_3$ is not a forecast for an ion that must wait for its hard collisions in a random solid. If the next collision instead came after one neighbour spacing of 0.2351 nm, the path-averaged rate would give an electronic loss of about 44 eV, or 0.1% of the ion's energy. That average understates the loss in a close collision, where the atoms approach to 0.013 nm and their electron clouds overlap strongly; the local estimates of Oen–Robinson and Firsov give roughly 200 to 350 eV per collision. $F_3$ would then hold to within a few per cent in this respect.

Silicon also contains heavier isotopes. Let $\mu$ be the target mass divided by the projectile mass. Momentum conservation gives $\mathbf w=(\mathbf v-\mathbf v')/\mu$, and energy conservation gives $v^2=v'^2+\mu w^2$. Insert the first into the second, multiply by $\mu/v^2$ and write $q=v'/v$:

$$
(1+\mu)q^2-2q\cos\theta+(1-\mu)=0 .
$$

A quarter of the discriminant is $\cos^2\theta-(1-\mu^2)=\mu^2-\sin^2\theta$. For $\mu>1$ the product of the roots is negative, so the positive root is the physical one:

$$
q=\frac{\cos\theta+\sqrt{\mu^2-\sin^2\theta}}{1+\mu},\qquad \frac{E'}{E}=q^2 .
$$

At $\mu=1$ this returns $q=\cos\theta$. Its derivative there is

$$
\frac{dq}{d\mu}\bigg|_{\mu=1}=\frac{1}{2\cos\theta}-\frac{\cos\theta}{2}=\frac{\sin^2\theta}{2\cos\theta},
$$

so a small mass excess $\delta\mu$ raises $\ln(E'/E)=2\ln q$ by $\tan^2\theta\,\delta\mu$. Large deflections are therefore the more sensitive ones. If all targets were silicon-29, the single-collision fraction would rise from 0.2500 to 0.2753, by 10%, while $F_3$ would rise from 0.6885 to 0.6980, by 1.4%. For silicon-30 the values are 0.2980 and 0.7069. In each case three collisions still retain far more than one.

Relativity is negligible: the ion's kinetic energy is $1.9\times10^{-6}$ of its rest energy. At 300 K the classical thermal speed $u$ of a silicon atom along one axis is $5.1\times10^{-4}$ of the initial ion speed, so the retained fractions hardly change. A recoil energy, however, is spread by the relative amount $2u/(v\sin\theta)$. For the chain of 61 deflections this is 6%, or about 0.9 eV, so some 40% of first recoils would exceed 15 eV; the count 61 holds only for targets at rest. Thermal displacement matters more: it is about 0.007 nm along one axis, comparable with the impact parameter for $20^\circ$ and larger than that for $60^\circ$. It leaves the relation between angle and energy intact, but a real lattice cannot deliver the prescribed angles. The numerical output below lists the kinematic values, impact parameters and fixed-rate losses for this example.

## Calculated quantities

```
Ion energy 50 keV, Z 14, mass number 28
Total deflection 60 deg = 1.0472 rad
Lattice constant 0.543 nm, density 49.97 nm^-3
Neighbour spacing 0.2351 nm, temperature 300 K
Screening length a 0.01277 nm, reduced energy 1.1309
n | each deg | F_n | exp(-psi^2/n) | E left keV | 1st recoil keV | first b nm
1 | 60.0 | 0.2500 | 0.3340 | 12.50 | 37.500 | 0.00222
2 | 30.0 | 0.5625 | 0.5779 | 28.13 | 12.500 | 0.00617
3 | 20.0 | 0.6885 | 0.6938 | 34.43 | 5.849 | 0.00908
6 | 10.0 | 0.8322 | 0.8330 | 41.61 | 1.508 | 0.01547
20 | 3.0 | 0.9466 | 0.9466 | 47.33 | 0.137 | 0.03118
Integrated trajectories: n, total angle deg, retained fraction
1 | 60.0000 | 0.25000
2 | 60.0000 | 0.56250
3 | 60.0000 | 0.68852
Two 45 deg deflections (total 90 deg): F = 0.2500
Best of random 3-step chains in space: F = 0.6706
Six 10 deg steps, random azimuth: mean cosine 0.9122, sampled 0.9123
  angle with that mean cosine 24.2 deg
Displacement threshold (rough) 15 eV
Smallest n with all recoils below it 61, small-angle estimate 60.5
  each deflection 0.984 deg, first recoil 14.73 eV
  F 0.9822, total loss 0.891 keV, first b 0.0509 nm
  angle of mean cosine for random azimuths 7.7 deg
Neglected effects, after the first of three 20 deg deflections:
  energy 44.15 keV, b for next 20 deg 0.00986 nm
  mean path to a deflection of 20 deg or more 65.6 nm
  electronic stopping 185 eV/nm, softer nuclear collisions 141 eV/nm
  electronic loss over one neighbour spacing 44 eV
  losses over mean path at fixed rates: electronic 12.2 keV, soft nuclear 9.3 keV
  all targets Si-29: F_1 0.2753, F_3 0.6980
  all targets Si-30: F_1 0.2980, F_3 0.7069
  thermal speed (one axis) / ion speed 5.08e-04
  kinetic energy / rest energy 1.92e-06
Reduced nuclear stopping: integral 0.3037, universal fit 0.3058
```
